\section*{Comments on the critical barrier thickness and the electron density in the surface-donor model}

\paragraph{Conventions.} An undoped barrier of thickness $t$ and relative permittivity $\varepsilon_b$ lies on thick GaN. The elementary charge is $e>0$, and $z$ runs from the interface at $z=0$ into the GaN. The difference in polarization between the two layers leaves a bound sheet charge $+\sigma$ at the interface, with $\sigma>0$. The free surface carries donors at an energy $E_D$ below the barrier conduction band. With every donor filled, the net sheet charge of the surface, bound charge included, is $-\sigma$. Electrons can leave the donors and collect in the GaN at the interface with sheet density $n_s$. No other charge is present, the field vanishes deep in the GaN and outside the surface, and level occupation is that of zero temperature.

Energies are measured from the GaN conduction-band edge at the interface. The barrier edge there lies at $\Delta E_c$, and $E_F$ is the Fermi level on this scale. The abbreviation $D=E_D-\Delta E_c$ is used throughout, with $D>0$.

\subsection*{Comment 1: which charge sets the barrier field}

\textbf{Problem 1.} Find the field in the barrier and the number of ionized donors for a given $n_s$.

\textbf{Solution.} Put one face of a Gauss box inside the barrier and the other deep in the GaN, where the field is zero. The box holds the bound charge $\sigma$ and the electron charge $-en_s$. The field in the barrier therefore points from the interface to the surface and has the magnitude
\begin{equation}
F=\frac{\sigma-en_s}{\varepsilon_b\varepsilon_0}.
\label{field}
\end{equation}
The surface charge does not enter this step. It follows from a second box, which reaches from outside the surface to deep in the GaN. Both faces are free of field, so the enclosed charge is zero:
\begin{equation}
-\sigma+en_D^{+}+\sigma-en_s=0,\qquad n_D^{+}=n_s .
\label{neutral}
\end{equation}
Each electron at the interface thus has its ionized donor at the surface. The polarization charge supplies the field that drives the transfer, and the donors supply the electrons.

Since the field points towards the surface, the energy of an electron rises in that direction. The barrier edge at the surface lies at $\Delta E_c+eFt$, and the donor level lies at
\begin{equation}
E_{\mathrm{don}}=\Delta E_c+eFt-E_D=eFt-D .
\label{donor}
\end{equation}

\subsection*{Comment 2: why there is a threshold}

\textbf{Problem 2.} Show by an energy argument that no electrons are transferred up to a critical thickness, and find that thickness.

\textbf{Solution.} Let $n$ electrons per area move from the donors to the GaN. At flat bands each one costs $D$, because the donor level lies $E_D$ below the barrier edge while the GaN edge lies $\Delta E_c$ below it. The field energy of the barrier is $\tfrac12\varepsilon_b\varepsilon_0F^2t$ per area. Filling the GaN costs a further energy $u(n)$ per area, whose derivative is the Fermi level $E_F(n)$. It is assumed here that $E_F(0)=0$ and that $E_F$ grows with $n$; Comment 5 derives both from a model of the electron gas. The sum is
\begin{equation}
U(n)=nD+\frac{t(\sigma-en)^2}{2\varepsilon_b\varepsilon_0}+u(n),
\label{energy}
\end{equation}
and its derivative is
\begin{equation}
U'(n)=D-\frac{et(\sigma-en)}{\varepsilon_b\varepsilon_0}+E_F(n).
\label{slope}
\end{equation}
Both terms that depend on $n$ in \eqref{slope} grow with $n$, so $U$ is convex and has one minimum on $n\ge0$. The minimum sits at $n=0$ as long as $U'(0)\ge0$, that is, for $t\le t_{cr}$ with
\begin{equation}
t_{cr}=\frac{\varepsilon_b\varepsilon_0\,(E_D-\Delta E_c)}{e\sigma}.
\label{tcr}
\end{equation}
For $t>t_{cr}$ the derivative is negative at $n=0$. At $n=\sigma/e$ it equals $D+E_F$, which is positive. The minimum then obeys $0<n_s<\sigma/e$.

The same threshold can be read from \eqref{donor}. With $n_s=0$ the donor level is at $e\sigma t/(\varepsilon_b\varepsilon_0)-D$, and it reaches the GaN band edge at $t=t_{cr}$. The offset enters because the electron ends in the GaN and not in the barrier band.

\subsection*{Comment 3: what pinning means above the threshold}

\textbf{Problem 3.} Derive $n_s$ for $t>t_{cr}$, assuming that the donors outnumber the transferred electrons.

\textbf{Solution.} Some donors are then ionized and some are filled. At zero temperature a partly filled level coincides with the Fermi level, so $E_{\mathrm{don}}=E_F$. Equation \eqref{donor} gives
\begin{equation}
eFt=E_D-\Delta E_c+E_F .
\label{drop}
\end{equation}
The sign of $E_F$ can be checked on the band diagram. Measured from the Fermi level, the barrier edge is at $E_D$ at the surface and at $\Delta E_c-E_F$ at the interface, and the drop is the difference of the two. Inserting \eqref{field} and solving for the density gives
\begin{equation}
n_s=\frac{\sigma}{e}-\frac{\varepsilon_b\varepsilon_0\,(E_D-\Delta E_c+E_F)}{e^2t}.
\label{full}
\end{equation}
This is also the condition $U'(n_s)=0$ from \eqref{slope}, so pinning and minimum energy are one statement.

The barrier acts as a capacitor of capacitance $\varepsilon_b\varepsilon_0/t$ per area. It must hold the voltage $(D+E_F)/e$, and the charge this takes is missing from the electron gas. A thicker barrier has a smaller capacitance and leaves more of $\sigma$ to be balanced by electrons.

\subsection*{Comment 4: the short formula and what it drops}

\textbf{Problem 4.} Neglect $E_F$ in \eqref{full}, and find the measure by which the neglect has to be judged.

\textbf{Solution.} With $E_F=0$ and \eqref{tcr},
\begin{equation}
n_s=\frac{\sigma}{e}\left(1-\frac{t_{cr}}{t}\right),\qquad t\ge t_{cr}.
\label{short}
\end{equation}
The density starts at zero with slope $\sigma/(e\,t_{cr})$, reaches half of $\sigma/e$ at $t=2t_{cr}$, and tends to $\sigma/e$ for large $t$.

Now keep $E_F$ and write \eqref{full} as a deficit from the limiting value:
\begin{equation}
\frac{\sigma}{e}-n_s=\frac{\sigma}{e}\,\frac{t_{cr}}{t}\left(1+\frac{E_F}{D}\right).
\label{deficit}
\end{equation}
The deficit exceeds that of \eqref{short} by the factor $1+E_F/D$. The energy to compare with $E_F$ is therefore the difference $D=E_D-\Delta E_c$, not $E_D$ itself. The threshold does not shift, since $E_F$ vanishes with the density.

\subsection*{Comment 5: a Fermi level that belongs to the density}

\textbf{Problem 5.} Find $E_F(n_s)$ for a degenerate electron gas in GaN, treated in the Thomas--Fermi approximation with one isotropic parabolic band of mass $m$, spin degeneracy 2 and relative permittivity $\varepsilon_w$. Then write \eqref{full} as an equation for one unknown.

\textbf{Solution.} Let $w(z)$ be the height of the Fermi level above the local band edge, so that $w(0)=E_F$. The local density and Poisson's equation are
\begin{equation}
n(w)=\frac{(2mw)^{3/2}}{3\pi^2\hbar^3},\qquad
\frac{d^2w}{dz^2}=\frac{e^2\,n(w)}{\varepsilon_w\varepsilon_0}.
\label{poisson}
\end{equation}
Deep in the GaN, $w$ and $dw/dz$ go to zero. Multiplying by $dw/dz$ and integrating from there to the interface gives
\begin{equation}
\frac12\left(\frac{dw}{dz}\right)^2_{z=0}=\frac{e^2}{\varepsilon_w\varepsilon_0}\int_0^{E_F}n(w)\,dw=\frac{2e^2}{5\varepsilon_w\varepsilon_0}\,E_F\,n(E_F).
\label{first}
\end{equation}
Integrating Poisson's equation once over all $z>0$ gives $-dw/dz=e^2n_s/(\varepsilon_w\varepsilon_0)$ at $z=0$. Hence
\begin{equation}
n_s^2=\frac{4\varepsilon_w\varepsilon_0}{5e^2}\,E_F\,n(E_F).
\label{square}
\end{equation}
Set $E_F=\hbar^2k_F^2/(2m)$, which makes $n(E_F)=k_F^3/(3\pi^2)$, and define the effective Bohr radius $a^{*}=4\pi\varepsilon_w\varepsilon_0\hbar^2/(me^2)$. Then $n_s^2=a^{*}k_F^5/(30\pi^3)$, and
\begin{equation}
E_F(n_s)=\frac{\hbar^2}{2m}\left(\frac{30\pi^3n_s^2}{a^{*}}\right)^{2/5}.
\label{ef}
\end{equation}
The Fermi level grows as $n_s^{4/5}$ and vanishes at $n_s=0$, as Comment 2 assumed.

The profile itself is $w=E_F(1+z/L)^{-4}$ with $L^2=20\,\varepsilon_w\varepsilon_0E_F/[e^2n(E_F)]$. Its density falls as $(1+z/L)^{-6}$ and integrates to $n(E_F)L/5$, which reproduces \eqref{square}.

With $x=en_s/\sigma$ and $r=E_F(\sigma/e)/D$, equation \eqref{full} becomes
\begin{equation}
\frac{t}{t_{cr}}=\frac{1+r\,x^{4/5}}{1-x}.
\label{scaled}
\end{equation}
The right side rises steadily from 1 at $x=0$ and diverges at $x=1$, so each $t>t_{cr}$ has one density. For small $x$ it behaves as $1+r\,x^{4/5}$, which gives
\begin{equation}
n_s\simeq\frac{\sigma}{e}\left(\frac{t-t_{cr}}{r\,t_{cr}}\right)^{5/4}.
\label{onset}
\end{equation}
In this model the density leaves zero with zero slope, whereas \eqref{short} has a finite slope there.

\subsection*{Comment 6: when the donors run out}

\textbf{Problem 6.} The surface holds $N_D$ donors per area, with $N_D<\sigma/e$. Up to which thickness does the pinning last?

\textbf{Solution.} By \eqref{neutral} the density cannot exceed $N_D$. Solving \eqref{full} for $t$ at $n_s=N_D$ gives the end of pinning,
\begin{equation}
t_s=\frac{\varepsilon_b\varepsilon_0\,[D+E_F(N_D)]}{e(\sigma-eN_D)}.
\label{ts}
\end{equation}
For $t>t_s$ all donors are ionized and $n_s=N_D$. The field then stays fixed, so the donor level \eqref{donor} rises with $t$ above the Fermi level, as empty donors require. If $N_D\ge\sigma/e$, the pinning lasts for every $t>t_{cr}$, because $n_s<\sigma/e$.

\subsection*{Comment 7: Sc$_{0.18}$Al$_{0.82}$N on GaN}

\textbf{Problem 7.} Apply the chain to a model of this heterostructure with layers normal to the $c$ axis. The assumed parameters are $\sigma=0.10\,\mathrm{C/m^2}$, $\varepsilon_b=15$, $E_D=2.8\,\mathrm{eV}$, $\Delta E_c=1.8\,\mathrm{eV}$ and an electron mass in GaN of $0.2$ free-electron masses. The static dielectric constant of GaN parallel to $c$ is $\varepsilon_w=10.4$ (compiled value, Ioffe Institute, 300 K). Find the critical thickness, and find the densities at $5$, $10$ and $20\,\mathrm{nm}$ when donors are plentiful.

\textbf{Solution.} The energy difference is $D=1.00\,\mathrm{eV}$, and the limiting density is $\sigma/e=0.624\,\mathrm{nm^{-2}}$, where $1\,\mathrm{nm^{-2}}=10^{14}\,\mathrm{cm^{-2}}$. Equation \eqref{tcr} gives
\begin{equation}
t_{cr}=1.33\,\mathrm{nm}.
\end{equation}
All three barriers are thicker than this. For the Fermi level, $a^{*}=2.75\,\mathrm{nm}$ and $r=1.34$. Solving \eqref{scaled} for $x$ gives the third and fourth columns below; the second column is the short formula \eqref{short}.

\begin{center}
\begin{tabular}{cccc}
$t$ (nm) & $n_s$, $E_F$ neglected (nm$^{-2}$) & $n_s$, full (nm$^{-2}$) & $E_F$ (eV)\\ \hline
5 & 0.458 & 0.326 & 0.798\\
10 & 0.541 & 0.455 & 1.04\\
20 & 0.583 & 0.534 & 1.18
\end{tabular}
\end{center}

In each row $E_F$ is below $\Delta E_c$. Measured from the Fermi level, the barrier edge then runs linearly between two positive values, $\Delta E_c-E_F$ and $E_D$, and the barrier holds no electrons, as the field \eqref{field} presupposes.

At $10\,\mathrm{nm}$ the short formula is too high by $19.0$ percent relative to the full one. The factor $1+E_F/D$ in the deficit \eqref{deficit} is $2.04$ there.

The Fermi term also affects how a threshold is read from densities. By \eqref{short}, the product $n_st$ is a straight line in $t$ that crosses zero at $t_{cr}$. A line through the full-model products at $10$ and $20\,\mathrm{nm}$ crosses zero at $2.57\,\mathrm{nm}$ instead, above the model's true threshold. The extrapolation attributes part of $E_F$ to the donor depth.

Finally, let the surface hold an assumed $N_D=0.4\,\mathrm{nm^{-2}}$ donors, which is less than $\sigma/e$. Equation \eqref{ts} gives $t_s=7.17\,\mathrm{nm}$. The density follows \eqref{full} between $t_{cr}$ and $t_s$ and stays at $N_D$ in thicker barriers.